# Why a population of first-order decays can look second order

## The question and the premises

Consider a model interface between silicon and its oxide, held at constant temperature, at which Si–H bonds break. Suppose that the density of intact bonds falls as though its rate were proportional to its square. This decay curve can arise without any step in which two bonds react with each other: a spread of first-order rate constants suffices.

The derivation rests on four premises.

1. Each bond breaks in a first-order step with its own rate constant $k$, which does not change with time.
2. The bonds break independently of one another.
3. Released hydrogen leaves the interface, so no broken bond is restored.
4. The population is large enough to be described by a continuous density $g(k)$. The fraction of the initial bonds with rate constants between $k$ and $k+dk$ is $g(k)\,dk$, with $\int_0^\infty g\,dk=1$ and a finite second moment $\int_0^\infty k^2 g\,dk$.

Let $C(t)$ be the mean number of intact bonds per unit area and $C_0=C(0)$. The initial mean rate constant is $\bar k=\int_0^\infty k\,g\,dk$. The symbol $s$ denotes a dimensionless shape parameter; times in the illustration are given in seconds, written out.

**Convention for order.** With the loss rate $r=-dC/dt$, the apparent order is the local slope along one decay curve,

$$
n(t)=\frac{d\ln r}{d\ln C}. \tag{1}
$$

This slope compares different times of one run. It does not compare runs with different initial densities, a distinction that becomes important below.

## Step 1: Add up the decays

By premises 1 to 3, a bond with rate constant $k$ is still intact at time $t$ with probability $e^{-kt}$. Weighting this probability by $g(k)$ gives

$$
\frac{C(t)}{C_0}=\int_0^\infty g(k)\,e^{-kt}\,dk. \tag{2}
$$

It is convenient to define the moments

$$
M_j(t)=\int_0^\infty k^j g(k)\,e^{-kt}\,dk,\qquad j=0,1,2. \tag{3}
$$

Then $C=C_0M_0$. Differentiating the exponential brings down a factor $-k$, so

$$
\frac{dM_0}{dt}=-M_1,\qquad \frac{dM_1}{dt}=-M_2. \tag{4}
$$

The derivative may be taken inside the integral because the differentiated integrands are bounded in magnitude by $k\,g(k)$ and $k^2g(k)$. Both bounds are integrable by premise 4, and the dominated convergence theorem applies. At $t=0$ the derivatives are one-sided.

The loss rate is therefore $r=C_0M_1$.

## Step 2: Follow the effective rate constant

Define the effective rate constant by

$$
k_{\rm eff}(t)=-\frac{d\ln C}{dt}=\frac{M_1}{M_0}. \tag{5}
$$

The bonds still intact at time $t$ have the normalised distribution

$$
p_t(k)=\frac{g(k)\,e^{-kt}}{M_0(t)}. \tag{6}
$$

Equation (5) thus says that $k_{\rm eff}$ is the mean rate constant of the survivors. At $t=0$ it equals $\bar k$.

The quotient rule and equation (4) give

$$
\frac{dk_{\rm eff}}{dt}
=-\frac{M_2}{M_0}+\left(\frac{M_1}{M_0}\right)^2 .
$$

The first ratio is the mean of $k^2$ among the survivors, and the second term is the square of their mean $k$. Their difference is the variance with a minus sign:

$$
\boxed{\frac{dk_{\rm eff}}{dt}=-\operatorname{var}_t(k)\le 0.} \tag{7}
$$

The subscript $t$ means that the variance is taken over $p_t$, not over the initial distribution. The effective constant falls because bonds with large $k$ are removed faster, which shifts the surviving population toward small $k$.

Since $k_{\rm eff}\le\bar k$ at all $t\ge0$, integrating $d\ln C/dt=-k_{\rm eff}$ also yields

$$
C(t)\ge C_0e^{-\bar kt}. \tag{8}
$$

A single exponential using the initial mean rate constant is therefore a lower bound on the remaining density.

## Step 3: Turn the spread into an apparent order

Because $r=C_0M_1$ and $C=C_0M_0$, equation (4) gives

$$
\frac{d\ln r}{dt}=-\frac{M_2}{M_1},\qquad
\frac{d\ln C}{dt}=-\frac{M_1}{M_0}.
$$

Dividing the first derivative by the second gives

$$
n(t)=\frac{M_0M_2}{M_1^2}. \tag{9}
$$

The mean square of $k$ among survivors is $M_2/M_0=k_{\rm eff}^2+\operatorname{var}_t(k)$. Substitution into equation (9) produces

$$
\boxed{n(t)=1+\frac{\operatorname{var}_t(k)}{k_{\rm eff}^2(t)}.} \tag{10}
$$

This result holds for every density that satisfies the premises. The excess of the apparent order over 1 is the squared relative spread of the surviving rate constants. In general it changes with time.

## Step 4: Insert a gamma distribution

Now add a fifth premise: the initial rate constants follow a gamma distribution with mean $\bar k$ and shape $s>0$,

$$
g(k)=\frac{b^s}{\Gamma(s)}\,k^{s-1}e^{-bk},
\qquad b=\frac{s}{\bar k}. \tag{11}
$$

The moments follow from the substitution $u=(b+t)k$ and the definition of the gamma function:

$$
M_j(t)=\frac{b^s}{\Gamma(s)}
\int_0^\infty k^{s+j-1}e^{-(b+t)k}\,dk
=\frac{b^s\,\Gamma(s+j)}{\Gamma(s)\,(b+t)^{s+j}}. \tag{12}
$$

For $j=0$ this becomes $[b/(b+t)]^s$. Replacing $b$ by $s/\bar k$ gives the decay law

$$
\boxed{C(t)=C_0\left(1+\frac{\bar kt}{s}\right)^{-s}.} \tag{13}
$$

The identities $\Gamma(s+1)=s\Gamma(s)$ and $\Gamma(s+2)=s(s+1)\Gamma(s)$ give the mean and mean square of the survivors:

$$
k_{\rm eff}=\frac{s}{b+t}=\frac{\bar k}{1+\bar kt/s},
\qquad
\frac{M_2}{M_0}=\frac{s(s+1)}{(b+t)^2}.
$$

Subtracting the square of the mean leaves

$$
\operatorname{var}_t(k)=\frac{s}{(b+t)^2}
=\frac{k_{\rm eff}^2}{s}. \tag{14}
$$

The mean and the standard deviation of the survivors shrink by the same factor, so the relative spread remains constant. Equation (10) then gives

$$
\boxed{n=1+\frac1s=1+\frac{\operatorname{var}(k)}{\bar k^2}.} \tag{15}
$$

Here $\operatorname{var}(k)=\bar k^2/s$ is the initial variance. The equality applies throughout the decay because of equation (14).

To obtain the rate law itself, note from equation (13) that $(C/C_0)^{1/s}=1/(1+\bar kt/s)$. Hence $k_{\rm eff}=\bar k(C/C_0)^{1/s}$, and

$$
-\frac{dC}{dt}=k_{\rm eff}C
=\bar k\,C_0^{-1/s}\,C^{1+1/s}. \tag{16}
$$

As $s\to\infty$ at fixed $\bar k$, the initial variance tends to zero, the order tends to 1 and equation (13) tends to $C_0e^{-\bar kt}$.

### Does a constant order identify the distribution?

Suppose that $n>1$ is constant for all $t\ge0$. Integrating equation (1) from the initial values $C_0$ and $r(0)=\bar kC_0$ gives $r=\bar kC_0(C/C_0)^n$. With $y=C/C_0$,

$$
-\frac{dy}{dt}=\bar k\,y^n,
\qquad
\frac{d}{dt}\,y^{1-n}=(n-1)\bar k .
$$

Since $y(0)=1$, the solution is $y=[1+(n-1)\bar kt]^{-1/(n-1)}$. This is equation (13) with $s=1/(n-1)$. Equation (2) is a Laplace transform, and two densities with the same Laplace transform for all $t\ge0$ agree except on a set of measure zero. Under premises 1 to 4, a constant apparent order above 1 over the whole decay therefore implies the gamma distribution.

## Step 5: Distinguish apparent order from a pair reaction

For $s=1$, equations (13) and (16) become

$$
C(t)=\frac{C_0}{1+\bar kt},\qquad
-\frac{dC}{dt}=\frac{\bar k}{C_0}\,C^2. \tag{17}
$$

A genuine second-order reaction with fixed coefficient $k_2$ obeys $-dC/dt=k_2C^2$, whose solution is

$$
C(t)=\frac{C_0}{1+k_2C_0t}. \tag{18}
$$

The two curves coincide for one initial density if $k_2=\bar k/C_0$. A single decay curve therefore cannot distinguish the two mechanisms.

A second initial density can. Doubling $C_0$ at fixed $g(k)$ doubles $C(t)$ in equation (17) at every time, so the surviving fraction is unchanged. Doubling it at fixed $k_2$ lowers the surviving fraction in equation (18) for every $t>0$. In the lumped system, the initial rate $\bar kC_0$ is first order in the initial density even though the decay curve has apparent order 2.

## Step 6: Find what controls the long-time tail

The gamma form is not required for a power-law tail. Return to premises 1 to 4 and suppose instead that

$$
\frac{g(k)}{k^{s-1}}\to A
\quad\text{as }k\to0^+,
\qquad 0<A<\infty,\quad s>0. \tag{19}
$$

Choose any $\varepsilon$ with $0<\varepsilon<A$. By equation (19) there is a $\delta>0$ such that $g(k)/k^{s-1}$ lies between $A-\varepsilon$ and $A+\varepsilon$ for $0<k<\delta$. Split the integral for $M_j$ at $\delta$.

In the lower part, set $u=kt$. After multiplication by $t^{s+j}$, this part lies between

$$
(A-\varepsilon)\int_0^{\delta t}u^{s+j-1}e^{-u}\,du
\quad\text{and}\quad
(A+\varepsilon)\int_0^{\delta t}u^{s+j-1}e^{-u}\,du .
$$

As $t\to\infty$, both integrals tend to $\Gamma(s+j)$. The upper part, multiplied by the same power, is at most $t^{s+j}e^{-\delta t}M_j(0)$, which tends to zero. Because $\varepsilon$ can be made arbitrarily small,

$$
t^{s+j}M_j(t)\to A\,\Gamma(s+j),\qquad j=0,1,2. \tag{20}
$$

The case $j=0$ gives the tail

$$
\boxed{\frac{C(t)}{C_0}\sim A\,\Gamma(s)\,t^{-s}.} \tag{21}
$$

Here $\sim$ means that the ratio of the two sides tends to 1. Equations (5), (9) and (20) also give $t\,k_{\rm eff}\to s$ and $n(t)\to1+1/s$. The exponent of $g$ at small $k$ fixes both the tail exponent and the late apparent order.

A uniform distribution shows the difference between early and late order. Let $g=1/(2\bar k)$ for $0<k<2\bar k$ and zero elsewhere. Its variance is $\bar k^2/3$, so equation (10) gives an initial order of $4/3$. Near $k=0$ its density is constant, which corresponds to $s=1$ and $A=1/(2\bar k)$. Its order therefore tends to 2, and its surviving fraction approaches $1/(2\bar kt)$.

## Numerical illustration: a model interface with $s=1$

Take an assumed initial density of 10¹² cm⁻² Si–H bonds and an assumed mean rate constant of 0.002 per second. Let the rate constants have the gamma distribution with $s=1$, which is the exponential density $g(k)=e^{-k/\bar k}/\bar k$. Equation (17) gives $C$, and $k_{\rm eff}=\bar k/(1+\bar kt)$. The last column shows $C_0e^{-\bar kt}$, the result if all bonds had the mean rate constant.

| Time (seconds) | $C$ (cm⁻²) | $k_{\rm eff}$ (per second) | $C_0e^{-\bar kt}$ (cm⁻²) |
|---|---|---|---|
| 500 | 5.00 × 10¹¹ | 0.00100 | 3.68 × 10¹¹ |
| 2000 | 2.00 × 10¹¹ | 4.00 × 10⁻⁴ | 1.83 × 10¹⁰ |
| 8000 | 5.88 × 10¹⁰ | 1.18 × 10⁻⁴ | 1.13 × 10⁵ |

The apparent order can be recovered from the first two rows. Their loss rates are $r=k_{\rm eff}C$, so

$$
n=\frac{\ln(r_2/r_1)}{\ln(C_2/C_1)},
$$

which evaluates to 2.00, as equation (15) requires for $s=1$.

The slow bonds also lengthen the time needed to reach a chosen surviving fraction $f$. Solving equation (17) gives $t_f=(1/f-1)/\bar k$, whereas the single exponential gives $\ln(1/f)/\bar k$. For $f=$ 0.1, these times are 4500 seconds and 1150 seconds.

Finally, double the initial density and compare the mechanisms after 500 seconds. The distributed first-order model leaves 1.00 × 10¹² cm⁻², twice the value in the first row. A pair reaction with $k_2$ fixed at $\bar k/C_0$ from the original run, 2.00 × 10⁻¹⁵ cm² per second, leaves 6.67 × 10¹¹ cm⁻². The two mechanisms share the original decay curve but separate when the initial density changes.